# Why pinned metal contacts to n-type InAs are ohmic without heavy doping: a numerical check

```python
# Result under test: if the Fermi level at a metal / n-InAs interface is pinned
# higher above the conduction edge than it lies in the bulk, electrons accumulate
# and no barrier exists; pinned lower, a depletion layer forms.
# Symbols: u = E_F - E_c(x) in eV, u_bulk = its bulk value, barrier = -u(0),
# lengths in nm, densities in nm^-3 or nm^-2 inside the program, E_F = 0.
# Wave calculations use one band of constant mass and a free-electron metal.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# ---- inputs: rough typical values for InAs, round values for the metal ----
T = 300.0
mass, hole_mass, eps_r, gap, affinity = 0.023, 0.41, 15.0, 0.35, 4.9
donors = 2e16 / 1e21
neutral_level = 0.15            # charge neutrality level above E_c, eV
state_density = 3e14 / 1e14     # interface states per nm^2 and eV
gap_width, gap_eps = 0.3, 2.0   # interface dipole layer
work_function = 5.1
metal_depth = 7.0               # metal band bottom below E_F, eV
mobility = 2e4                  # cm^2/Vs

kT = sc.k * T / sc.e
hbar = sc.hbar / sc.e
h2m0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18    # eV nm^2
h2m = h2m0 / mass
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9           # V nm
c = e_over_eps0 / eps_r
kane = (1 - mass)**2 / gap                        # nonparabolicity, 1/eV


def make_density(alpha):
    """Electron density n(u) from the band integral, stored as a log spline."""
    levels = np.linspace(-0.7, 0.7, 701)
    t = np.linspace(0, np.sqrt(1.6), 1201)
    energy = t**2
    dos = np.sqrt(energy * (1 + alpha * energy)) * (1 + 2 * alpha * energy)
    dos = dos * 2 * t / (2 * np.pi**2 * h2m**1.5)
    occ = expit((levels[:, None] - energy[None, :]) / kT)
    return CubicSpline(levels, np.log(trapezoid(dos * occ, t, axis=1)))


log_n = make_density(0.0)
log_n_kane = make_density(kane)


def density(u, table=log_n):
    return np.exp(table(u))


def bulk_level(doping, table=log_n):
    return brentq(lambda u: table(u) - np.log(doping), -0.69, 0.69)


def sheet_excess(u0, doping=donors, table=log_n):
    """Signed excess electrons per nm^2 from the first integral."""
    ub = bulk_level(doping, table)
    area = quad(lambda u: density(u, table) - doping, ub, u0,
                epsabs=1e-13, epsrel=1e-9, limit=200)[0]
    return np.sign(u0 - ub) * np.sqrt(2 * max(area, 0.0) / c)


dx = 0.25
x = np.arange(0, 400 + dx / 2, dx)


def solve_poisson(u0, doping=donors):
    """Finite-difference Newton solution, started from an upper solution."""
    ub = bulk_level(doping)
    u = np.full(x.size, max(u0, ub))
    u[0], u[-1] = u0, ub
    for _ in range(150):
        n = density(u[1:-1])
        res = (u[2:] - 2 * u[1:-1] + u[:-2]) / dx**2 - c * (n - doping)
        band = np.zeros((3, x.size - 2))
        band[0, 1:] = band[2, :-1] = 1 / dx**2
        band[1] = -2 / dx**2 - c * n * log_n(u[1:-1], 1)
        step = solve_banded((1, 1), band, -res)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-10:
            return u
    raise AssertionError("Poisson solver did not converge")


def interface_barrier(phi_metal, states):
    """E_c(0) - E_F from the balance of metal, interface and layer charges."""
    def mismatch(b):
        interface_charge = states * (b + neutral_level)
        layer_charge = -sheet_excess(-b)
        metal_charge = -(interface_charge + layer_charge)
        energy_step = e_over_eps0 * gap_width / gap_eps * metal_charge
        return b - (phi_metal - affinity + energy_step)
    return brentq(mismatch, -0.6, 0.6)


# ---- pinning ----
S = 1 / (1 + e_over_eps0 * gap_width * state_density / gap_eps)
metals = [4.1, 4.6, 5.1, 5.6]
pinned = [interface_barrier(p, state_density) for p in metals]
linear = [S * (p - affinity) - (1 - S) * neutral_level for p in metals]
for p, b, lin in zip(metals, pinned, linear):
    shift = S * e_over_eps0 * gap_width / gap_eps * sheet_excess(-b)
    assert abs(b - lin - shift) < 1e-6
    assert abs(b - lin) < 0.015 and b < 0
critical_work_function = affinity + neutral_level * (1 - S) / S
u_pin = -interface_barrier(work_function, state_density)
barrier = work_function - affinity
barrier_with_gap = interface_barrier(work_function, 0.0)
u_bulk = bulk_level(donors)

# ---- sign of the layer charge, over pinning positions and dopings ----
for doping in (donors, 2e18 / 1e21):
    ub = bulk_level(doping)
    for u0 in (-0.10, -0.01, 0.05, u_pin):
        prof = solve_poisson(u0, doping)
        sign = np.sign(u0 - ub)
        assert np.min(sign * (density(prof) - doping)) > -1e-6 * doping
        assert np.max(sign * np.diff(prof)) < 1e-8
        if u0 > 0 and ub > 0:
            assert prof.min() > 0        # depleted, yet edge stays below E_F

acc = solve_poisson(u_pin)
dep = solve_poisson(-barrier)
n_acc = density(acc)
Ns = sheet_excess(u_pin)
Ns_grid = trapezoid(n_acc - donors, x)
assert abs(Ns_grid / Ns - 1) < 0.01
deficit = -sheet_excess(-barrier)
assert abs(trapezoid(donors - density(dep), x) / deficit - 1) < 0.01
bending = barrier + u_bulk
field_dep = c * deficit
assert abs(field_dep / np.sqrt(2 * c * donors * (bending - kT)) - 1) < 0.02
width = np.sqrt(2 * bending / (c * donors))


def degenerate_sheet(u0):
    n0 = (u0 / h2m)**1.5 / (3 * np.pi**2)
    return np.sqrt(4 * n0 * u0 / (5 * c))


assert abs(degenerate_sheet(0.5) / sheet_excess(0.5) - 1) < 0.03
cumulative = np.cumsum(n_acc - donors)
half_depth = x[np.searchsorted(cumulative, cumulative[-1] / 2)]

# ---- classical ballistic current over the highest edge ----
# The reservoir sits at the edge of the layer, so the contact resistance includes
# a part that the resistivity of a scattering bulk already counts.
richardson = 4 * np.pi * sc.e * mass * sc.m_e * sc.k**2 / sc.h**3 / 1e4
prefactor = richardson * T**2 / kT                # S/cm^2


def classical(top):
    G = prefactor * np.log1p(np.exp(-top / kT))
    J = richardson * T**2 * quad(
        lambda y: np.log1p(np.exp(-top / kT - y)), 0, 60)[0]
    return G, J


def wavevector_sum(height):
    """Same quantities from a direct sum over bulk wavevectors."""
    g, w = np.polynomial.legendre.leggauss(120)
    lo, hi = np.sqrt(height / h2m), np.sqrt((height + 30 * kT) / h2m)
    kx, wx = lo + (hi - lo) * (g + 1) / 2, w * (hi - lo) / 2
    kmax = np.sqrt(30 * kT / h2m)
    kt, wt = kmax * (g + 1) / 2, w * kmax / 2
    f = expit((u_bulk - h2m * (kx[:, None]**2 + kt[None, :]**2)) / kT)
    weight = (wx * 2 * h2m * kx / hbar)[:, None] * (wt * kt)[None, :]
    weight = weight * 2 * 2 * np.pi / (2 * np.pi)**3 * sc.e * 1e14
    return np.sum(weight * f * (1 - f)) / kT, np.sum(weight * f)


G_acc, J_acc = classical(-u_bulk)
G_dep, J_dep = classical(barrier)
for pair, height in (((G_acc, J_acc), 0.0), ((G_dep, J_dep), bending)):
    assert np.allclose(pair, wavevector_sum(height), rtol=1e-4)


# ---- wave calculation with an open metal boundary ----
def wave(edge, energy, want_density=False):
    t = h2m / dx**2
    km = np.sqrt((energy + metal_depth) / h2m0)
    diag = (energy[None, :] - edge[:, None] - 2 * t).astype(complex)
    diag[0] = (energy - edge[0]) / 2 - t + 1j * h2m0 * km / dx
    cosine = 1 - (energy - edge[-1]) / (2 * t)
    phase = cosine + 1j * np.sqrt(1 - cosine**2 + 0j)
    diag[-1] += t * phase
    left = diag.copy()
    for i in range(1, edge.size):
        left[i] -= t**2 / left[i - 1]
    if want_density:
        right = diag.copy()
        for i in range(edge.size - 2, -1, -1):
            right[i] -= t**2 / right[i + 1]
        return -np.imag(1 / (left + right - diag)) / (np.pi * dx)
    log_green = (np.sum(np.log(t / np.abs(left[:-1])), axis=0)
                 - np.log(np.abs(left[-1])))
    return (2 * h2m0 * km / dx) * 2 * t * phase.imag * np.exp(2 * log_green)


def energy_grid(bottom, span, count, direction=1):
    s = (np.arange(count) + 0.5) * np.sqrt(span) / count
    return bottom + direction * s**2, 2 * s * np.sqrt(span) / count


test_energy = np.array([0.01, 0.05, 0.1])
v_s = 2 * np.sqrt(h2m * test_energy)
v_m = 2 * np.sqrt(h2m0 * (test_energy + metal_depth))
assert np.allclose(wave(np.zeros(x.size), test_energy),
                   4 * v_s * v_m / (v_s + v_m)**2, rtol=5e-3)


def wave_conductance(u):
    edge = -u
    e, w = energy_grid(edge[-1], max(edge.max(), 0) + 0.5 - edge[-1], 500)
    return prefactor * np.sum(w * wave(edge, e) * expit(-e / kT)) / kT


Gq_acc, Gq_dep = wave_conductance(acc), wave_conductance(dep)
heavy = 2e18 / 1e21
Gq_heavy = wave_conductance(solve_poisson(-barrier, heavy))
assert Gq_acc / Gq_dep > 100
assert Gq_heavy / Gq_dep > 20

n_wave = np.zeros(x.size)
for span, direction in ((0.5, 1), (u_pin - u_bulk, -1)):
    e, w = energy_grid(-u_bulk, span, 500, direction)
    transverse = kT / (2 * np.pi * h2m) * np.logaddexp(0, -e / kT)
    n_wave += wave(-acc, e, True) @ (w * transverse)
far = (x > 200) & (x < 300)
assert abs(np.mean(n_wave[far]) / donors - 1) < 0.03
near = x <= 200
Ns_wave = trapezoid((n_wave - donors)[near], x[near])
assert Ns_wave > 0

# ---- other neglected effects ----
Ns_kane = sheet_excess(u_pin, donors, log_n_kane)
ub_kane = bulk_level(donors, log_n_kane)
G_kane = prefactor / kT * quad(
    lambda e: (1 + 2 * kane * e) * expit((ub_kane - e) / kT), 0, 1.0)[0]
image = np.sqrt(e_over_eps0 * field_dep / (4 * np.pi * eps_r))
Nv = 2 * (hole_mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 / 1e27
holes_dep = Nv * np.exp(-(gap - barrier) / kT)
holes_acc = Nv * np.exp(-(gap + u_pin) / kT)
resistivity = 1 / (sc.e * donors * 1e21 * mobility)

# ---- output ----
print(f"T = {T:.0f} K, kT = {kT*1e3:.2f} meV, donors = {donors*1e21:.1e} cm^-3")
print(f"InAs (rough): electron mass {mass} m0, hole mass {hole_mass} m0")
print(f"InAs (rough): eps_r {eps_r}, gap {gap} eV, affinity {affinity} eV")
print(f"neutrality level above E_c (rough) = {neutral_level} eV")
print(f"interface states = {state_density*1e14:.1e} cm^-2 eV^-1")
print(f"dipole layer: width {gap_width} nm, eps {gap_eps}")
print(f"pinning factor S = {S:.3f}")
print(f"work function where barrier reaches 0 = {critical_work_function:.2f} eV")
for p, b in zip(metals, pinned):
    print(f"metal {p} eV: E_c(0)-E_F pinned {b:+.3f}, ideal {p-affinity:+.2f} eV")
print(f"bulk E_F - E_c = {u_bulk:+.4f} eV")
print(f"pinned E_F - E_c(0), 5.1 eV metal = {u_pin:+.4f} eV")
print(f"band bending, accumulation = {u_pin-u_bulk:.3f} eV")
print(f"electron density at interface = {n_acc[0]*1e21:.2e} cm^-3")
print(f"excess sheet density, first integral = {Ns*1e14:.3e} cm^-2")
print(f"excess sheet density, Poisson grid = {Ns_grid*1e14:.3e} cm^-2")
print(f"degenerate estimate of it = {degenerate_sheet(u_pin)*1e14:.2e} cm^-2")
print(f"interface field, accumulation = {c*Ns*10:.4f} MV/cm")
print(f"half of the excess lies within {half_depth:.1f} nm")
print(f"doping where accumulation ends, parabolic band = {density(u_pin)*1e21:.2e} cm^-3")
print(f"barrier case: barrier {barrier:.2f} eV, band bending {bending:.3f} eV")
print(f"barrier with dipole layer but no states = {barrier_with_gap:.3f} eV")
print(f"depletion width = {width:.0f} nm, field = {field_dep*10:.4f} MV/cm")
for pos in (0, 5, 10, 20, 50, 100):
    i = int(round(pos / dx))
    print(f"x={pos} nm: E_c-E_F accum. {-acc[i]:+.3f}, barrier {-dep[i]:+.3f} eV")
print(f"Richardson constant = {richardson:.2f} A/cm^2K^2")
print(f"contact resistance, accumulation = {1/G_acc:.2e} ohm cm^2")
print(f"contact resistance, barrier = {1/G_dep:.2e} ohm cm^2")
print(f"resistance ratio = {G_acc/G_dep:.0f}")
print(f"one-way current: accum. {J_acc:.2e}, barrier {J_dep:.2e} A/cm^2")
print(f"accumulated contact drop at 1000 A/cm^2 = {1e6/G_acc:.3f} mV")
print(f"mobility (rough) {mobility:.0f} cm2/Vs: resistivity {resistivity:.4f} ohm cm")
print(f"equal bulk length: accum. {1e4/G_acc/resistivity:.2f} um, "
      f"barrier {1e4/G_dep/resistivity:.0f} um")
print(f"metal band depth for wave calculation = {metal_depth} eV")
print(f"wave resistance, accumulation = {1/Gq_acc:.2e} ohm cm^2")
print(f"wave resistance, barrier = {1/Gq_dep:.2e} ohm cm^2")
print(f"wave resistance ratio = {Gq_acc/Gq_dep:.0f}")
print(f"barrier at {heavy*1e21:.0e} cm^-3, wave = {1/Gq_heavy:.2e} ohm cm^2")
print(f"wave sheet excess from states above interface band edge, fixed potential = {Ns_wave*1e14:.2e} cm^-2")
print(f"nonparabolic sheet excess = {Ns_kane*1e14:.2e} cm^-2")
print(f"nonparabolic contact resistance = {1/G_kane:.2e} ohm cm^2")
print(f"image-force lowering of barrier = {image*1e3:.1f} meV, "
      f"current factor {np.exp(image/kT):.2f}")
print(f"interface holes: accum. {holes_acc*1e21:.1e}, "
      f"barrier {holes_dep*1e21:.1e} cm^-3")
print("all good")
```

Running it gives:

```
T = 300 K, kT = 25.85 meV, donors = 2.0e+16 cm^-3
InAs (rough): electron mass 0.023 m0, hole mass 0.41 m0
InAs (rough): eps_r 15.0, gap 0.35 eV, affinity 4.9 eV
neutrality level above E_c (rough) = 0.15 eV
interface states = 3.0e+14 cm^-2 eV^-1
dipole layer: width 0.3 nm, eps 2.0
pinning factor S = 0.109
work function where barrier reaches 0 = 6.12 eV
metal 4.1 eV: E_c(0)-E_F pinned -0.216, ideal -0.80 eV
metal 4.6 eV: E_c(0)-E_F pinned -0.163, ideal -0.30 eV
metal 5.1 eV: E_c(0)-E_F pinned -0.110, ideal +0.20 eV
metal 5.6 eV: E_c(0)-E_F pinned -0.056, ideal +0.70 eV
bulk E_F - E_c = -0.0361 eV
pinned E_F - E_c(0), 5.1 eV metal = +0.1096 eV
band bending, accumulation = 0.146 eV
electron density at interface = 6.17e+17 cm^-3
excess sheet density, first integral = 7.080e+11 cm^-2
excess sheet density, Poisson grid = 7.081e+11 cm^-2
degenerate estimate of it = 6.46e+11 cm^-2
interface field, accumulation = 0.0854 MV/cm
half of the excess lies within 9.0 nm
doping where accumulation ends, parabolic band = 6.17e+17 cm^-3
barrier case: barrier 0.20 eV, band bending 0.164 eV
barrier with dipole layer but no states = 0.194 eV
depletion width = 117 nm, field = 0.0257 MV/cm
x=0 nm: E_c-E_F accum. -0.110, barrier +0.200 eV
x=5 nm: E_c-E_F accum. -0.074, barrier +0.187 eV
x=10 nm: E_c-E_F accum. -0.050, barrier +0.175 eV
x=20 nm: E_c-E_F accum. -0.020, barrier +0.153 eV
x=50 nm: E_c-E_F accum. +0.017, barrier +0.101 eV
x=100 nm: E_c-E_F accum. +0.032, barrier +0.055 eV
Richardson constant = 2.76 A/cm^2K^2
contact resistance, accumulation = 4.70e-07 ohm cm^2
contact resistance, barrier = 2.38e-04 ohm cm^2
resistance ratio = 507
one-way current: accum. 5.82e+04, barrier 1.09e+02 A/cm^2
accumulated contact drop at 1000 A/cm^2 = 0.470 mV
mobility (rough) 20000 cm2/Vs: resistivity 0.0156 ohm cm
equal bulk length: accum. 0.30 um, barrier 153 um
metal band depth for wave calculation = 7.0 eV
wave resistance, accumulation = 4.71e-07 ohm cm^2
wave resistance, barrier = 1.41e-04 ohm cm^2
wave resistance ratio = 299
barrier at 2e+18 cm^-3, wave = 3.08e-07 ohm cm^2
wave sheet excess from states above interface band edge, fixed potential = 6.03e+11 cm^-2
nonparabolic sheet excess = 8.75e+11 cm^-2
nonparabolic contact resistance = 5.24e-07 ohm cm^2
image-force lowering of barrier = 15.7 meV, current factor 1.84
interface holes: accum. 1.3e+11, barrier 2.0e+16 cm^-3
all good
```
